# How Small Must the Leakage from a Charge-Trap Layer Be?: a numerical check

```python
# Result under test: a layer with N electrons per area that loses the fraction f
# in the time t has the average leakage current density J_av = q f N / t.
# For N = 1e13 cm^-2, f = 0.10, t = 10 years this is about 5e-16 A/cm^2.
# q: elementary charge. J counts net electron charge leaving through both faces.
# The program also sizes effects that the average hides, for a rough
# silicon-oxide-nitride-oxide-silicon memory cell.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, hbar, eps0 = const.e, const.hbar, const.epsilon_0
year = const.Julian_year

# ---------- main estimate ----------
stored_cm2 = 1e13
fraction = 0.10
years = 10.0
duration = years * year
lost_cm2 = fraction * stored_cm2
lost_charge = q * lost_cm2
j_average = lost_charge / duration            # A/cm^2
assert abs(j_average / 5e-16 - 1) < 0.05

# ---------- one cell, checked with random independent lifetimes ----------
cell_side_nm = 50.0
cell_area_cm2 = (cell_side_nm * 1e-7) ** 2
cell_electrons = stored_cm2 * cell_area_cm2
cell_lost = fraction * cell_electrons
cell_spread = np.sqrt(cell_electrons * fraction * (1 - fraction))
lifetime = -duration / np.log(1 - fraction)
rng = np.random.default_rng(7)
cells = 10000
departures = rng.exponential(lifetime, (cells, int(round(cell_electrons))))
lost_counts = (departures < duration).sum(axis=1)
j_sampled = q * lost_counts.mean() / (cell_area_cm2 * duration)
assert abs(j_sampled / j_average - 1) < 0.01   # sampling error about 0.2 percent
assert abs(lost_counts.std() / cell_spread - 1) < 0.04

# ---------- electrostatics of the stack ----------
tunnel_nm, nitride_nm, block_nm = 3.0, 6.0, 8.0
k_oxide, k_nitride = 3.9, 7.5
a_nm = tunnel_nm + 0.5 * nitride_nm * k_oxide / k_nitride
b_nm = block_nm + 0.5 * nitride_nm * k_oxide / k_nitride
sheet_charge = q * stored_cm2 * 1e4            # C/m^2
field_oxide = sheet_charge * b_nm / (a_nm + b_nm) / (k_oxide * eps0)
field_block = sheet_charge * a_nm / (a_nm + b_nm) / (k_oxide * eps0)
field_nitride = field_oxide * k_oxide / k_nitride
shift = sheet_charge * b_nm * 1e-9 / (k_oxide * eps0)
wire_share = a_nm / (a_nm + b_nm)
field_per_volt = 1 / ((a_nm + b_nm) * 1e-9)

step_nm = 0.1
n_tunnel, n_nitride, n_block = [int(round(d / step_nm))
                                for d in (tunnel_nm, nitride_nm, block_nm)]
permittivity = eps0 * np.array([k_oxide] * n_tunnel + [k_nitride] * n_nitride
                               + [k_oxide] * n_block)
n_cells = len(permittivity)


def poisson_end_slopes(gate_voltage, weights):
    """Potential slopes (V/m) at channel and gate; weights place the electrons."""
    h = step_nm * 1e-9
    matrix = np.zeros((n_cells + 1, n_cells + 1))
    source = np.zeros(n_cells + 1)
    matrix[0, 0] = matrix[-1, -1] = 1.0
    source[-1] = gate_voltage
    for i in range(1, n_cells):
        left, right = permittivity[i - 1] / eps0, permittivity[i] / eps0
        matrix[i, i - 1:i + 2] = left, -(left + right), right
        source[i] = sheet_charge * weights[i] * h / eps0
    potential = np.linalg.solve(matrix, source)
    return (potential[1] - potential[0]) / h, (potential[-1] - potential[-2]) / h


sheet = np.zeros(n_cells + 1)
sheet[n_tunnel + n_nitride // 2] = 1.0
spread = np.zeros(n_cells + 1)
spread[n_tunnel:n_tunnel + n_nitride + 1] = 1.0
spread[n_tunnel] = spread[n_tunnel + n_nitride] = 0.5
spread /= spread.sum()
for weights in (sheet, spread):
    slope_0, gate_slope = poisson_end_slopes(0.0, weights)
    slope_1, _ = poisson_end_slopes(1.0, weights)
    assert abs(-slope_0 / field_oxide - 1) < 1e-6
    assert abs(gate_slope / field_block - 1) < 1e-6
    assert abs((slope_1 - slope_0) / field_per_volt - 1) < 1e-6
    assert abs(-slope_0 / (slope_1 - slope_0) / shift - 1) < 1e-6
    gate_charge = k_oxide * eps0 * gate_slope
    assert abs(gate_charge / sheet_charge / wire_share - 1) < 1e-6

resistivity = field_oxide * 1e-2 / j_average   # ohm cm

# ---------- time course: start and end current relative to the average ----------
single_start = -np.log(1 - fraction) / fraction
single_mean = quad(lambda u: single_start * np.exp(-u * duration / lifetime), 0, 1)[0]
assert abs(single_mean - 1) < 1e-9


def start_ratio(g):
    return np.expm1(g) / g


def end_ratio(g):
    return -np.expm1(-g) / g


log_onset = 3600.0                             # s
g_log = np.log(1 + duration / log_onset)
for g in (1.0, g_log):
    # y is the share of the allowance already lost, u is time over duration
    run = solve_ivp(lambda u, y: start_ratio(g) * np.exp(-g * y), (0, 1), [0.0],
                    method="Radau", rtol=1e-8, atol=1e-10, dense_output=True)
    assert run.success and abs(run.y[0, -1] - 1) < 1e-5
    final_rate = start_ratio(g) * np.exp(-g * run.y[0, -1])
    assert abs(final_rate / end_ratio(g) - 1) < 1e-3
    u_mid = 0.1
    assert abs(run.sol(u_mid)[0] - np.log(1 + u_mid * np.expm1(g)) / g) < 1e-4
lost_first_day = fraction * np.log(1 + 86400 / log_onset) / g_log

# ---------- tunnelling from mid-nitride to the channel ----------
# Sheet model: all charge lies in a uniform sheet at mid-nitride, and the field
# includes the departing electron's own share. The time depends strongly on both.
trap_depth = 1.7          # eV below the nitride conduction band, rough
band_step = 1.05          # eV, nitride to oxide, rough
silicon_step = 3.15       # eV, silicon to oxide, rough
mass_ratio = 0.42         # rough, used in both layers and in silicon
attempt = 1e13            # 1/s, rough
mass = mass_ratio * const.m_e


def barrier_edges(field):
    n1 = trap_depth
    n2 = n1 - field * k_oxide / k_nitride * 0.5 * nitride_nm * 1e-9
    o1 = n2 + band_step
    o2 = o1 - field * tunnel_nm * 1e-9
    return n1, n2, o1, o2


def exponent(field):
    n1, n2, o1, o2 = barrier_edges(field)
    assert min(n2, o2) > 0
    factor = 4 * np.sqrt(2 * mass * q) / (3 * hbar)
    return factor * ((n1**1.5 - n2**1.5) / (field * k_oxide / k_nitride)
                     + (o1**1.5 - o2**1.5) / field)


def exponent_by_quadrature(field):
    n1, n2, o1, o2 = barrier_edges(field)
    total = 0.0
    for top, bottom, width in ((n1, n2, nitride_nm / 2), (o1, o2, tunnel_nm)):
        total += width * 1e-9 * quad(
            lambda s: np.sqrt(2 * mass * q * (top + (bottom - top) * s)), 0, 1)[0]
    return 2 * total / hbar


def schrodinger_growth(field):
    """ln of |psi|^2 at the trap over |psi|^2 at the channel, outgoing wave."""
    n1, n2, o1, o2 = barrier_edges(field)
    c = 2 * mass * q / hbar**2 * 1e-18         # 1/(nm^2 eV)
    state = np.array([1.0, 1j * np.sqrt(c * (silicon_step - o2))], dtype=complex)
    for near, far, width in ((o2, o1, tunnel_nm), (n2, n1, nitride_nm / 2)):
        # z runs from the channel towards the trap, so x-derivatives change sign
        run = solve_ivp(lambda z, y: [-y[1], -c * (near + (far - near) * z / width) * y[0]],
                        (0, width), state, method="DOP853", rtol=1e-9, atol=1e-9)
        assert run.success
        state = run.y[:, -1]
    return np.log(abs(state[0]) ** 2)


s_full = exponent(field_oxide)
s_after = exponent((1 - fraction) * field_oxide)
assert abs(s_full / exponent_by_quadrature(field_oxide) - 1) < 1e-8
growth_change = (schrodinger_growth((1 - fraction) * field_oxide)
                 - schrodinger_growth(field_oxide))
# the semiclassical exponent omits slowly varying prefactors, whose logarithm changes by less than 0.1 here
assert abs(growth_change - (s_after - s_full)) < 0.15
rate_full = attempt * np.exp(-s_full)
tunnel_time = quad(lambda n: 1 / (n * attempt * np.exp(-exponent(n * field_oxide))),
                   1 - fraction, 1)[0]
tunnel_start = rate_full * tunnel_time / fraction
g_tunnel = s_after - s_full - np.log(1 - fraction)
# the rate is only nearly exponential in the lost charge
assert abs(start_ratio(g_tunnel) / tunnel_start - 1) < 0.03
volt_factor = np.exp(s_full - exponent(field_oxide + field_per_volt * 1.0))

# ---------- thermal emission and field lowering ----------
temperatures_c = (25.0, 85.0, 125.0)
depths = []
for celsius in temperatures_c:
    kt = const.k * (celsius + const.zero_Celsius) / q
    depth = kt * np.log(attempt * duration / -np.log(1 - fraction))
    root = brentq(lambda e: -np.expm1(-attempt * np.exp(-e / kt) * duration) - fraction,
                  0.5, 3.0)
    assert abs(root - depth) < 1e-8
    depths.append(depth)
kt_25, kt_85 = [const.k * (c + const.zero_Celsius) / q for c in temperatures_c[:2]]
heat_factor = np.exp(depths[1] / kt_25 - depths[1] / kt_85)

k_optical = 4.0
lowering = np.sqrt(q * field_nitride / (np.pi * k_optical * eps0))
top = minimize_scalar(lambda x: q / (4 * np.pi * k_optical * eps0 * x * 1e-9)
                      + field_nitride * x * 1e-9, bounds=(0.05, 20), method="bounded")
assert abs(top.fun / lowering - 1) < 1e-6

breakdown = 10.0                               # MV/cm, rough

# ---------- printed numbers ----------
print(f"stored electrons: {stored_cm2:.1e} cm^-2; fraction lost: {fraction:.2f}")
print(f"elementary charge: {q:.4e} C")
print(f"time: {years:.0f} years = {duration:.4e} s")
print(f"lost electrons: {lost_cm2:.1e} cm^-2")
print(f"lost charge: {lost_charge:.4e} C/cm^2")
print(f"AVERAGE LEAKAGE CURRENT DENSITY: {j_average:.3e} A/cm^2")
print(f"same from random lifetimes: {j_sampled:.3e} A/cm^2")
print(f"cell side: {cell_side_nm:.0f} nm; area: {cell_area_cm2:.2e} cm^2")
print(f"electrons in cell: {cell_electrons:.0f}; mean number lost: {cell_lost:.1f}")
print(f"spread of number lost (standard deviation): {cell_spread:.2f}")
print(f"mean interval between losses: {12 * years / cell_lost:.2f} months")
print(f"average cell current: {j_average * cell_area_cm2:.2e} A")
print(f"tunnel oxide, nitride, blocking oxide: {tunnel_nm}, {nitride_nm}, {block_nm} nm")
print(f"relative permittivity oxide, nitride: {k_oxide}, {k_nitride}")
print(f"oxide-equivalent distances a, b: {a_nm:.2f}, {b_nm:.2f} nm")
print(f"tunnel-oxide field: {field_oxide * 1e-8:.2f} MV/cm")
print(f"blocking-oxide field: {field_block * 1e-8:.2f} MV/cm")
print(f"nitride field on channel side: {field_nitride * 1e-8:.2f} MV/cm")
print(f"rough breakdown field over tunnel field: {breakdown / (field_oxide * 1e-8):.1f}")
print(f"threshold shift: {shift:.2f} V; lost part: {fraction * shift:.3f} V")
print(f"wire share of leakage a/(a+b): {wire_share:.3f}")
print(f"average wire current density: {wire_share * j_average:.2e} A/cm^2")
print(f"required effective resistivity: {resistivity:.1e} ohm cm")
print(f"single lifetime: {lifetime / year:.1f} years; start/average: {single_start:.3f}")
print(f"logarithmic loss: onset {log_onset:.0f} s, g = {g_log:.2f}")
print(f"  start/average: {start_ratio(g_log):.3e}; end/average: {end_ratio(g_log):.4f}")
print(f"  start current density: {start_ratio(g_log) * j_average:.2e} A/cm^2")
print(f"  end current density: {end_ratio(g_log) * j_average:.2e} A/cm^2")
print(f"  stored charge lost in first day: {100 * lost_first_day:.2f} percent")
print(f"trap depth, nitride-oxide step: {trap_depth}, {band_step} eV")
print(f"tunnelling mass: {mass_ratio} electron masses; attempt rate: {attempt:.0e} 1/s")
edges = barrier_edges(field_oxide)
print("barrier edges, trap to channel: " + ", ".join(f"{e:.2f}" for e in edges) + " eV")
print(f"tunnelling exponent full, after loss: {s_full:.2f}, {s_after:.2f}")
print(f"change of exponent, Schrodinger integration: {growth_change:.2f}")
print(f"tunnelling rate per electron at start: {rate_full:.1e} 1/s")
print(f"sheet-model time to lose the fraction: {tunnel_time / year:.1f} years (uncertain more than tenfold)")
print(f"tunnelling feedback g: {g_tunnel:.2f}; start/average: {tunnel_start:.2f}")
print(f"  start/average from (e^g-1)/g: {start_ratio(g_tunnel):.2f}")
print(f"  end/average from (1-e^-g)/g: {end_ratio(g_tunnel):.2f}")
print(f"field change per built-in volt: {field_per_volt * 1e-8:.2f} MV/cm")
print(f"tunnelling rate factor for one added volt: {volt_factor:.1f}")
for celsius, depth in zip(temperatures_c, depths):
    print(f"trap depth needed without field at {celsius:.0f} C: {depth:.2f} eV")
print(f"field-free emission rate at 85 C over 25 C, depth {depths[1]:.2f} eV: {heat_factor:.1e}")
print(f"optical relative permittivity of nitride: {k_optical}")
print(f"barrier lowering in uniform field if trap is positive when empty: {lowering:.2f} eV")
print("finished without a failed check")
```

Output:

```
stored electrons: 1.0e+13 cm^-2; fraction lost: 0.10
elementary charge: 1.6022e-19 C
time: 10 years = 3.1558e+08 s
lost electrons: 1.0e+12 cm^-2
lost charge: 1.6022e-07 C/cm^2
AVERAGE LEAKAGE CURRENT DENSITY: 5.077e-16 A/cm^2
same from random lifetimes: 5.072e-16 A/cm^2
cell side: 50 nm; area: 2.50e-11 cm^2
electrons in cell: 250; mean number lost: 25.0
spread of number lost (standard deviation): 4.74
mean interval between losses: 4.80 months
average cell current: 1.27e-26 A
tunnel oxide, nitride, blocking oxide: 3.0, 6.0, 8.0 nm
relative permittivity oxide, nitride: 3.9, 7.5
oxide-equivalent distances a, b: 4.56, 9.56 nm
tunnel-oxide field: 3.14 MV/cm
blocking-oxide field: 1.50 MV/cm
nitride field on channel side: 1.63 MV/cm
rough breakdown field over tunnel field: 3.2
threshold shift: 4.44 V; lost part: 0.444 V
wire share of leakage a/(a+b): 0.323
average wire current density: 1.64e-16 A/cm^2
required effective resistivity: 6.2e+21 ohm cm
single lifetime: 94.9 years; start/average: 1.054
logarithmic loss: onset 3600 s, g = 11.38
  start/average: 7.702e+03; end/average: 0.0879
  start current density: 3.91e-12 A/cm^2
  end current density: 4.46e-17 A/cm^2
  stored charge lost in first day: 2.83 percent
trap depth, nitride-oxide step: 1.7, 1.05 eV
tunnelling mass: 0.42 electron masses; attempt rate: 1e+13 1/s
barrier edges, trap to channel: 1.70, 1.21, 2.26, 1.32 eV
tunnelling exponent full, after loss: 50.57, 51.50
change of exponent, Schrodinger integration: 0.88
tunnelling rate per electron at start: 1.1e-09 1/s
sheet-model time to lose the fraction: 5.1 years (uncertain more than tenfold)
tunnelling feedback g: 1.04; start/average: 1.76
  start/average from (e^g-1)/g: 1.76
  end/average from (1-e^-g)/g: 0.62
field change per built-in volt: 0.71 MV/cm
tunnelling rate factor for one added volt: 9.1
trap depth needed without field at 25 C: 1.33 eV
trap depth needed without field at 85 C: 1.60 eV
trap depth needed without field at 125 C: 1.78 eV
field-free emission rate at 85 C over 25 C, depth 1.60 eV: 3.3e+04
optical relative permittivity of nitride: 4.0
barrier lowering in uniform field if trap is positive when empty: 0.48 eV
finished without a failed check
```
